# A Variance Lower Bound on One-Electron Polarizability: verification in Python

```python
# Result under test: for one electron in the ground state of a local potential,
#   alpha >= 4 m e^2 Var(x)^2 / hbar^2,
# with equality when the motion along x is a separate harmonic oscillator.
# alpha: static dipole polarizability, E(F) = E0 + e F <x> - alpha F^2 / 2.
# Var(x): ground-state variance of x.  m, e: electron mass, elementary charge.
# Calculations use atomic units (hbar = m = e = 1) unless a name says otherwise.
import numpy as np
from scipy import constants as C
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar


def sinc_kinetic(n, h):
    """Kinetic-energy matrix on a uniform grid (sinc functions)."""
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    return np.where(d == 0, np.pi**2 / 6, sign / safe**2) / h**2


# ---------- one dimension: every link of the argument ----------
n_line, h_line = 121, 0.15
x = h_line * (np.arange(n_line) - n_line // 2)
T = sinc_kinetic(n_line, h_line)
rng = np.random.default_rng(3)
omega = 0.7
potentials = {
    "harmonic": 0.5 * omega**2 * (x - 0.4)**2,
    "quartic": x**4 / 4 - x**2 / 2 + 0.2 * x,
    "Morse": 3.0 * (1 - np.exp(-0.5 * x))**2,
}
line_results = {}
for name, V in potentials.items():
    H = T + np.diag(V)
    E, U = np.linalg.eigh(H)
    g = U[:, 0]
    mean = g @ (x * g)
    var = g @ ((x - mean)**2 * g)
    d = U.T @ (x * g)
    alpha = 2 * np.sum(d[1:]**2 / (E[1:] - E[0]))
    # polarizability from energies in a finite field
    F = 2e-3
    Ep = np.linalg.eigvalsh(H + np.diag(F * x))[0]
    Em = np.linalg.eigvalsh(H - np.diag(F * x))[0]
    alpha_field = -(Ep + Em - 2 * E[0]) / F**2
    assert abs(alpha_field / alpha - 1) < 1e-3
    # energy cost of the trial function is hbar^2/2m for any local potential
    A = H - E[0] * np.eye(n_line)
    centred = (x - mean) * g
    cost = centred @ A @ centred
    assert abs(cost - 0.5) < 1e-6

    def functional(phi):
        return phi @ A @ phi + 2 * phi @ centred

    # direct minimisation with the uncentred trial c*x*g at unit field
    best = minimize_scalar(lambda c: functional(c * x * g))
    assert abs(best.x + 2 * var) < 1e-5
    assert abs(best.fun + 2 * var**2) < 1e-6
    # no trial function falls below the true second-order energy
    for _ in range(50):
        poly = np.polynomial.polynomial.polyval(x, rng.normal(size=4))
        assert functional(poly * g) >= -alpha / 2 - 1e-8
    # the deficit equals the energy of the error in the trial function
    psi1 = -U[:, 1:] @ (d[1:] / (E[1:] - E[0]))
    error = -2 * var * centred - psi1
    bound = 4 * var**2
    assert abs(alpha - bound - 2 * error @ A @ error) < 1e-5
    assert alpha >= bound - 1e-6
    line_results[name] = (mean, var, cost, bound, alpha)
    if name == "harmonic":
        assert abs(alpha - 1 / omega**2) < 1e-6
        assert abs(bound - alpha) < 1e-6
        # first excited level: the inequality must fail
        f = U[:, 1]
        xf = f @ (x * f)
        excited_bound = 4 * (f @ ((x - xf)**2 * f))**2
        df = U.T @ (x * f)
        others = np.arange(n_line) != 1
        excited_alpha = 2 * np.sum(df[others]**2 / (E[others] - E[1]))
        assert excited_alpha < excited_bound
    else:
        assert bound < alpha * (1 - 1e-4)

# ---------- two dimensions: when equality holds ----------
n_plane, h_plane = 27, 0.4
q = h_plane * (np.arange(n_plane) - n_plane // 2)
X, Y = [a.ravel() for a in np.meshgrid(q, q, indexing="ij")]
T1, one = sinc_kinetic(n_plane, h_plane), np.eye(n_plane)
T2 = np.kron(T1, one) + np.kron(one, T1)
plane_ratio = []
for coupling in (0.0, 1.0):
    V2 = X**2 / 2 + Y**4 / 4 + coupling * X**2 * Y**2
    E, U = np.linalg.eigh(T2 + np.diag(V2))
    g = U[:, 0]
    d = U.T @ (X * g)
    alpha = 2 * np.sum(d[1:]**2 / (E[1:] - E[0]))
    plane_ratio.append(4 * (g @ (X**2 * g))**2 / alpha)
assert abs(plane_ratio[0] - 1) < 1e-5
assert plane_ratio[1] < 1 - 1e-4


# ---------- three dimensions, spherical potentials ----------
def radial_case(potential, r_max, n):
    """Ground state, variance, polarizability and paired-electron response."""
    h = r_max / (n + 1)
    r = h * np.arange(1, n + 1)
    diag = 1 / h**2 + potential(r)
    off = np.full(n - 1, -0.5 / h**2)
    e0, u = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
    e0, u = e0[0], u[:, 0] / np.sqrt(h)
    e1, w = eigh_tridiagonal(diag + 1 / r**2, off)
    dip2 = h * (w.T @ (r * u))**2 / 3
    alpha = 2 * np.sum(dip2 / (e1 - e0))
    var = h * np.sum(r**2 * u**2) / 3
    # partner electron of opposite spin in the same orbital: its induced
    # dipole density acts back through the Coulomb potential
    kernel = np.minimum.outer(r, r) / np.maximum.outer(r, r)**2
    A = np.diag(diag + 1 / r**2 - e0) + np.diag(off, 1) + np.diag(off, -1)
    A += (2 / 3) * h * u[:, None] * kernel * u[None, :]
    resp = np.linalg.solve(A, -r * u)
    alpha_pair = -(2 / 3) * h * np.sum(u * r * resp)
    # Coulomb energy of the dipole density x*|psi0|^2 with itself
    dens = r * u**2
    K = h**2 * dens @ kernel @ dens / 9
    return dict(e0=e0, var=var, alpha=alpha, pair=alpha_pair, K=K)


hyd = radial_case(lambda r: -1 / r, 30.0, 1499)
# tolerances reflect the second-order error of the radial grid
assert abs(hyd["alpha"] - 4.5) < 5e-3 and abs(hyd["var"] - 1) < 2e-3
osc = radial_case(lambda r: r**2 / 2, 10.0, 999)
assert abs(osc["alpha"] - 1) < 1e-3
assert abs(4 * osc["var"]**2 - osc["alpha"]) < 1e-3
assert abs(osc["K"] / (np.sqrt(0.5) / (6 * np.sqrt(np.pi))) - 1) < 2e-3

# ---------- worked example: valence electron of an organosilicate film ----
hartree_eV = C.value("Hartree energy in eV")
a0_nm = C.value("Bohr radius") * 1e9
depth_eV, width_nm = 50.0, 0.07
depth, width = depth_eV / hartree_eV, width_nm / a0_nm


def well(r):
    return -depth * np.exp(-r**2 / (2 * width**2))


ex = radial_case(well, 15.0, 1499)
coarse = radial_case(well, 15.0, 749)
for key in ("e0", "var", "alpha", "pair"):
    assert abs(coarse[key] / ex[key] - 1) < 2e-3
bound = 4 * ex["var"]**2
assert ex["e0"] < 0 and bound < ex["alpha"]
pair_trial = bound / (1 + 4 * ex["K"])
assert pair_trial <= ex["pair"] < ex["alpha"]

# the same bound in SI units, from the formula with all constants
var_SI = ex["var"] * (a0_nm * 1e-9)**2
bound_SI = 4 * C.m_e * C.e**2 * var_SI**2 / C.hbar**2
volume_nm3 = bound_SI / (4 * np.pi * C.epsilon_0) * 1e27
assert abs(volume_nm3 / (bound * a0_nm**3) - 1) < 1e-6
alpha_SI = ex["alpha"] * bound_SI / bound

# rough film data: density and composition SiO1.5CH3
film_density = 1.3                                   # g/cm^3
unit_mass = 28.086 + 1.5 * 15.999 + 12.011 + 3 * 1.008  # g/mol
valence = 4 + 1.5 * 6 + 4 + 3
units_nm3 = film_density / unit_mass * C.N_A * 1e-21
electrons_nm3 = valence * units_nm3


def clausius_mossotti(alpha_au):
    y = 4 * np.pi / 3 * electrons_nm3 * alpha_au * a0_nm**3
    assert 0 < y < 1
    return (1 + 2 * y) / (1 - y)


eps_bound = clausius_mossotti(bound)
eps_full = clausius_mossotti(ex["alpha"])
eps_pair = clausius_mossotti(ex["pair"])
assert eps_bound < eps_full

# sizes of neglected effects
field_MV_cm = 2.0
field_SI = field_MV_cm * 1e8
shift_nm = alpha_SI * field_SI / C.e * 1e9
spread_nm = np.sqrt(ex["var"]) * a0_nm
binding_eV = -ex["e0"] * hartree_eV
binding_J = binding_eV * C.e
tunnel_exponent = (4 * np.sqrt(2 * C.m_e) * binding_J**1.5
                   / (3 * C.hbar * C.e * field_SI))
T_anneal = 673.0
thermal_ratio = binding_J / (C.k * T_anneal)
mode_eV, mode_mass_u, mode_charge = 0.056, 10.0, 1.0
oxygen_m3 = 1.5 * units_nm3 * 1e27
ionic_eps = (oxygen_m3 * (mode_charge * C.e)**2
             / (C.epsilon_0 * mode_mass_u * C.atomic_mass
                * (mode_eV * C.e / C.hbar)**2))

# ---------- printed numbers ----------
print("1D tests, atomic units: mean, Var, cost, bound, alpha")
for name, vals in line_results.items():
    print(f"  {name:9s}" + " ".join(f"{v:9.5f}" for v in vals))
print(f"Oscillator level 1: alpha = {excited_alpha:.4f} a.u.")
print(f"Oscillator level 1: 4 Var^2 = {excited_bound:.4f} a.u.")
print(f"2D bound/alpha, separable: {plane_ratio[0]:.6f}")
print(f"2D bound/alpha, coupled: {plane_ratio[1]:.6f}")
print(f"Hydrogen Var(x) = {hyd['var']:.3f} a0^2")
print(f"Hydrogen bound = {4 * hyd['var']**2:.3f} a0^3")
print(f"Hydrogen alpha = {hyd['alpha']:.3f} a0^3")
print("Example: Gaussian well, organosilicate regime")
print(f"Well depth = {depth_eV:.1f} eV")
print(f"Well width = {width_nm:.3f} nm")
print(f"Binding energy = {binding_eV:.2f} eV")
print(f"Var(x) = {ex['var'] * a0_nm**2:.6f} nm^2")
print(f"Spread sqrt(Var) = {spread_nm:.4f} nm")
print(f"Bohr radius = {a0_nm:.6f} nm")
print(f"Bound, volume = {volume_nm3:.4e} nm^3")
print(f"Bound, SI = {bound_SI:.4e} C m^2/V")
print(f"Full alpha, volume = {ex['alpha'] * a0_nm**3:.4e} nm^3")
print(f"Bound / full alpha = {bound / ex['alpha']:.4f}")
print(f"Film density = {film_density:.2f} g/cm^3")
print(f"Formula mass = {unit_mass:.2f} g/mol")
print(f"Valence electrons per formula unit = {valence:.0f}")
print(f"Formula units = {units_nm3:.2f} per nm^3")
print(f"Valence electrons = {electrons_nm3:.1f} per nm^3")
print(f"Electronic eps from bound = {eps_bound:.3f}")
print(f"Electronic eps from full alpha = {eps_full:.3f}")
print("Neglected effects")
print(f"Paired-electron alpha = {ex['pair'] * a0_nm**3:.4e} nm^3")
print(f"Paired / full alpha = {ex['pair'] / ex['alpha']:.4f}")
print(f"Paired alpha / one-electron bound = {ex['pair'] / bound:.4f}")
print(f"Electronic eps, paired = {eps_pair:.3f}")
print(f"Mode energy = {mode_eV:.3f} eV")
print(f"Mode mass = {mode_mass_u:.1f} u")
print(f"Mode charge = {mode_charge:.1f} e")
print(f"Ionic addition to eps = {ionic_eps:.2f}")
print(f"Field = {field_MV_cm:.1f} MV/cm")
print(f"Electron shift = {shift_nm:.2e} nm")
print(f"Shift / spread = {shift_nm / spread_nm:.2e}")
print(f"Tunnelling exponent = {tunnel_exponent:.0f}")
print(f"Anneal temperature = {T_anneal:.0f} K")
print(f"Binding energy / kT = {thermal_ratio:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
1D tests, atomic units: mean, Var, cost, bound, alpha
  harmonic   0.40000   0.71429   0.50000   2.04082   2.04082
  quartic   -0.34699   0.61393   0.50000   1.50764   1.56611
  Morse      0.33112   0.48147   0.50000   0.92724   0.95525
Oscillator level 1: alpha = 2.0408 a.u.
Oscillator level 1: 4 Var^2 = 18.3673 a.u.
2D bound/alpha, separable: 1.000000
2D bound/alpha, coupled: 0.996186
Hydrogen Var(x) = 1.000 a0^2
Hydrogen bound = 4.001 a0^3
Hydrogen alpha = 4.501 a0^3
Example: Gaussian well, organosilicate regime
Well depth = 50.0 eV
Well width = 0.070 nm
Binding energy = 15.98 eV
Var(x) = 0.002325 nm^2
Spread sqrt(Var) = 0.0482 nm
Bohr radius = 0.052918 nm
Bound, volume = 4.0852e-04 nm^3
Bound, SI = 4.5454e-41 C m^2/V
Full alpha, volume = 4.1745e-04 nm^3
Bound / full alpha = 0.9786
Film density = 1.30 g/cm^3
Formula mass = 67.12 g/mol
Valence electrons per formula unit = 20
Formula units = 11.66 per nm^3
Valence electrons = 233.3 per nm^3
Electronic eps from bound = 2.993
Electronic eps from full alpha = 3.067
Neglected effects
Paired-electron alpha = 3.2733e-04 nm^3
Paired / full alpha = 0.7841
Paired alpha / one-electron bound = 0.8013
Electronic eps, paired = 2.411
Mode energy = 0.056 eV
Mode mass = 10.0 u
Mode charge = 1.0 e
Ionic addition to eps = 0.42
Field = 2.0 MV/cm
Electron shift = 5.80e-05 nm
Shift / spread = 1.20e-03
Tunnelling exponent = 2182
Anneal temperature = 673 K
Binding energy / kT = 276
ALL CHECKS PASSED
```
